# A charged sheet for doped surfaces: placement and outer-loop convergence: test program

```python
# Result under test: the space charge of a doped semiconductor deeper than a
# slab of thickness L can be replaced by one sheet in vacuum behind the slab,
#   sheet charge Q = integral of rho beyond L,   gap h = eps0 * V_L / Q,
# and the outer loops that find Q or h have the predicted convergence rates.
# V(z): conduction-edge energy relative to deep bulk (eV); V_L = V(L).
# Lengths in nm, charges in e/nm^2, permittivities in e/(V nm).
# r: ratio of space-charge to slab capacitance; m: position-loop multiplier.
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq

eps0 = constants.epsilon_0 / constants.e * 1e-9
kT = constants.k * 300.0 / constants.e
eps_r = 10.0
eps = eps_r * eps0
donors = 1e-3            # nm^-3
band_density = 1e-2      # nm^-3, used for both band edges
level_depth = 0.8        # eV, surface level below surface conduction edge
band_gap = 2.0           # eV
zeta = kT * np.log(band_density / donors)
step = 0.05              # nm, grid spacing


def occupation(V_surface):
    return 1.0 / (1.0 + np.exp((V_surface + zeta - level_depth) / kT))


def relax(V, links, widths, n_surf, sheet_charge=0.0):
    """Damped Newton solution of the discrete nonlinear Poisson equation.
    The last link joins the last node to the bulk level V=0; if that link is
    zero, a fixed sheet charge sets the rear field instead."""
    V = V.copy()
    for _ in range(600):
        boltz = np.exp(-V / kT)
        f = occupation(V[0])
        flow = links * np.append(V[1:] - V[:-1], -V[-1])
        resid = flow - widths * donors * (1.0 - boltz)
        resid[1:] -= flow[:-1]
        resid[0] += n_surf * f
        resid[-1] -= sheet_charge
        diag = -links - widths * donors * boltz / kT
        diag[1:] -= links[:-1]
        diag[0] -= n_surf * f * (1.0 - f) / kT
        band = np.zeros((3, len(V)))
        band[0, 1:] = links[:-1]
        band[1] = diag
        band[2, :-1] = links[:-1]
        change = solve_banded((1, 1), band, -resid)
        biggest = np.max(np.abs(change))
        V += change * min(1.0, 0.03 / max(biggest, 1e-300))
        if biggest < 1e-10:
            return V
    raise RuntimeError("Poisson iteration did not converge")


def space_charge(V):
    v = V / kT
    return np.sqrt(2 * eps * kT * donors * (np.expm1(-v) + v))


def space_bending(Q):
    top = Q**2 / (2 * eps * donors) + 2 * kT
    return brentq(lambda V: space_charge(V) - Q, 0.0, top, xtol=1e-14)


def explicit_half_space(n_surf):
    n = int(round(100.0 / step))
    z = step * np.arange(n)
    widths = np.full(n, step)
    widths[0] = step / 2
    width_guess = np.sqrt(2 * eps * 0.7 / donors)
    guess = 0.7 * np.clip(1 - z / width_guess, 0, None)**2
    return z, relax(guess, np.full(n, eps / step), widths, n_surf)


class Slab:
    def __init__(self, thickness, n_surf, guess):
        self.n_surf = n_surf
        self.count = int(round(thickness / step)) + 1
        self.widths = np.full(self.count, step)
        self.widths[[0, -1]] = step / 2
        self.links = np.full(self.count, eps / step)
        self.V = guess[:self.count].copy()

    def with_sheet_at(self, gap):
        """Slab in equilibrium with the reservoir; sheet at bulk level."""
        links = self.links.copy()
        links[-1] = eps0 / gap
        self.V = relax(self.V, links, self.widths, self.n_surf)
        return eps0 * self.V[-1] / gap

    def rear_bending(self, Q):
        """Slab at fixed sheet charge; returns V_L relative to deep bulk."""
        links = self.links.copy()
        links[-1] = 0.0
        return relax(self.V, links, self.widths, self.n_surf, Q)[-1]

    def new_gap(self, gap):
        Q = self.with_sheet_at(gap)
        return eps0 * space_bending(Q) / Q


def passes_needed(slab, gap, target, mix):
    for count in range(1, 400):
        gap *= (slab.new_gap(gap) / gap)**mix
        if abs(np.log(gap / target)) < 1e-6:
            return count
    raise RuntimeError("position loop did not converge")


# Logarithmic slope a of bending against charge: formula and bounds.
slopes = []
for v in np.geomspace(0.1, 60, 25):
    Q = space_charge(v * kT)
    d = 1e-4
    numeric = np.log(space_bending(Q * (1 + d)) / space_bending(Q * (1 - d)))
    numeric /= np.log((1 + d) / (1 - d))
    formula = 2 * (np.expm1(-v) + v) / (v * -np.expm1(-v))
    assert abs(numeric - formula) < 1e-5
    assert 1.0 < numeric < 2.0
    slopes.append(numeric)

print(f"relative permittivity: {eps_r:.1f}")
print(f"donor density: {donors:.1e} nm^-3 = {donors * 1e21:.1e} cm^-3")
print(f"band-edge density of states: {band_density:.1e} nm^-3")
print(f"thermal energy kT at 300 K: {kT:.5f} eV")
print(f"bulk conduction edge above Fermi level, zeta: {zeta:.4f} eV")
print(f"surface level depth {level_depth:.2f} eV, band gap {band_gap:.2f} eV")
print(f"permittivity eps: {eps:.4f} e/(V nm)")
print(f"Debye length: {np.sqrt(eps * kT / donors):.3f} nm")
print(f"slope a for v from 0.1 to 60: {min(slopes):.4f} to {max(slopes):.4f}")

cases = [("A dense states, thin slab", 1.0, 5.0),
         ("B dense states, thick slab", 1.0, 18.0),
         ("C sparse states, thin slab", 0.026, 5.0)]
for name, n_surf, L in cases:
    z, full = explicit_half_space(n_surf)
    cut = int(round(L / step))
    weights = np.full(len(z) - cut, step)
    weights[0] = step / 2
    deep = donors * (1 - np.exp(-full[cut:] / kT)) * weights
    Q_ref = deep.sum()
    centroid = np.sum(deep * (z[cut:] - L)) / Q_ref
    assert abs(centroid * Q_ref / eps / full[cut] - 1) < 1e-4
    assert abs(space_charge(full[cut]) / Q_ref - 1) < 3e-4
    holes = band_density * np.exp(-(band_gap - full[0] - zeta) / kT)
    assert holes < 1e-6 * donors

    # Solve the sheet model by its own outer loop.
    slab = Slab(L, n_surf, full)
    gap = 1.0
    for _ in range(80):
        gap = np.sqrt(gap * slab.new_gap(gap))
    Q = slab.with_sheet_at(gap)
    solved = slab.V.copy()
    V_L = solved[-1]
    f = occupation(solved[0])
    assert np.max(np.abs(solved - full[:cut + 1])) < 2e-4
    assert abs(Q / Q_ref - 1) < 5e-4
    assert abs(f / occupation(full[0]) - 1) < 5e-3
    assert abs(gap * eps_r / centroid - 1) < 1e-3

    # Predicted rates from capacitances, measured rates from the loops.
    inv_slab = L / eps + kT / (n_surf * f * (1 - f))
    inv_space = Q / (eps * donors * (1 - np.exp(-V_L / kT)))
    inv_sheet = gap / eps0
    r = inv_slab / inv_space
    m = -(inv_space - inv_sheet) / (inv_slab + inv_sheet)
    d = 1e-4
    r_seen = -(space_charge(slab.rear_bending(Q * (1 + d)))
               - space_charge(slab.rear_bending(Q * (1 - d)))) / (2 * d * Q)
    d = 1e-3
    m_seen = np.log(slab.new_gap(gap * np.exp(d))
                    / slab.new_gap(gap * np.exp(-d))) / (2 * d)
    assert abs(r_seen / r - 1) < 0.01
    assert abs(m_seen - m) < 0.01
    assert -1 < m_seen < 0

    # Linear mixing of the charge: stable below the threshold, not above.
    threshold = 2 / (1 + r)
    slab.V = solved.copy()
    growth = []
    for factor in (0.9, 1.1):
        trial = Q * (1 + 1e-5)
        for _ in range(25):
            target = space_charge(slab.rear_bending(trial))
            trial += factor * threshold * (target - trial)
        growth.append(abs(trial / Q - 1) / 1e-5)
    assert growth[0] < 0.05 and growth[1] > 10

    # Geometric averaging halves the logarithmic error from any start.
    worst = 0.0
    for start in (0.01, 0.1, 10.0, 100.0):
        slab.V = solved.copy()
        trial = gap * start
        error = np.log(start)
        while abs(error) > 1e-4:
            trial = np.sqrt(trial * slab.new_gap(trial))
            new_error = np.log(trial / gap)
            ratio = new_error / error
            assert 0 < ratio < 0.5 + 1e-9
            worst = max(worst, ratio)
            error = new_error
    slab.V = solved.copy()
    plain = passes_needed(slab, 10.0, gap, 1.0)
    slab.V = solved.copy()
    averaged = passes_needed(slab, 10.0, gap, 0.5)

    print(f"CASE {name}: N_s = {n_surf:.3f} nm^-2, L = {L:.1f} nm")
    print(f" sheet charge Q: {Q:.6f} e/nm^2; explicit: {Q_ref:.6f} e/nm^2")
    print(f" sheet gap h: {gap:.4f} nm; deep-charge centroid: {centroid:.3f} nm")
    print(f" bending at surface: {solved[0]:.5f} eV; explicit: {full[0]:.5f} eV")
    print(f" bending V_L at slab rear: {V_L:.5f} eV")
    print(f" surface occupation f: {f:.5f}; surface charge: {n_surf*f:.6f} e/nm^2")
    print(f" 1/C_slab: {inv_slab:.3f}, 1/C_sc: {inv_space:.3f} V nm^2/e")
    print(f" charge-loop ratio r: formula {r:.4f}, measured {r_seen:.4f}")
    print(f" largest stable charge mixing: {threshold:.4f}")
    print(f" error growth in 25 passes at 0.9, 1.1 of it: "
          f"{growth[0]:.2e}, {growth[1]:.2e}")
    print(f" position multiplier m: formula {m:.4f}, measured {m_seen:.4f}")
    print(f" worst averaged error ratio per pass: {worst:.4f}")
    print(f" passes from h = 10 nm to 1e-6: plain {plain}, averaged {averaged}")

print("all assertions hold")
```

Printed output:

```
relative permittivity: 10.0
donor density: 1.0e-03 nm^-3 = 1.0e+18 cm^-3
band-edge density of states: 1.0e-02 nm^-3
thermal energy kT at 300 K: 0.02585 eV
bulk conduction edge above Fermi level, zeta: 0.0595 eV
surface level depth 0.80 eV, band gap 2.00 eV
permittivity eps: 0.5526 e/(V nm)
Debye length: 3.780 nm
slope a for v from 0.1 to 60: 1.0167 to 1.9667
CASE A dense states, thin slab: N_s = 1.000 nm^-2, L = 5.0 nm
 sheet charge Q: 0.024822 e/nm^2; explicit: 0.024822 e/nm^2
 sheet gap h: 1.2987 nm; deep-charge centroid: 12.987 nm
 bending at surface: 0.83050 eV; explicit: 0.83050 eV
 bending V_L at slab rear: 0.58330 eV
 surface occupation f: 0.02982; surface charge: 0.029822 e/nm^2
 1/C_slab: 9.941, 1/C_sc: 44.916 V nm^2/e
 charge-loop ratio r: formula 0.2213, measured 0.2213
 largest stable charge mixing: 1.6376
 error growth in 25 passes at 0.9, 1.1 of it: 3.78e-03, 9.54e+01
 position multiplier m: formula -0.6404, measured -0.6404
 worst averaged error ratio per pass: 0.3723
 passes from h = 10 nm to 1e-6: plain 32, averaged 9
CASE B dense states, thick slab: N_s = 1.000 nm^-2, L = 18.0 nm
 sheet charge Q: 0.011825 e/nm^2; explicit: 0.011825 e/nm^2
 sheet gap h: 0.7117 nm; deep-charge centroid: 7.117 nm
 bending at surface: 0.83050 eV; explicit: 0.83050 eV
 bending V_L at slab rear: 0.15229 eV
 surface occupation f: 0.02982; surface charge: 0.029822 e/nm^2
 1/C_slab: 33.465, 1/C_sc: 21.457 V nm^2/e
 charge-loop ratio r: formula 1.5596, measured 1.5541
 largest stable charge mixing: 0.7814
 error growth in 25 passes at 0.9, 1.1 of it: 3.35e-03, 8.64e+01
 position multiplier m: formula -0.1851, measured -0.1856
 worst averaged error ratio per pass: 0.4703
 passes from h = 10 nm to 1e-6: plain 9, averaged 17
CASE C sparse states, thin slab: N_s = 0.026 nm^-2, L = 5.0 nm
 sheet charge Q: 0.020715 e/nm^2; explicit: 0.020715 e/nm^2
 sheet gap h: 1.1047 nm; deep-charge centroid: 11.047 nm
 bending at surface: 0.62411 eV; explicit: 0.62411 eV
 bending V_L at slab rear: 0.41408 eV
 surface occupation f: 0.98902; surface charge: 0.025715 e/nm^2
 1/C_slab: 100.639, 1/C_sc: 37.483 V nm^2/e
 charge-loop ratio r: formula 2.6849, measured 2.6849
 largest stable charge mixing: 0.5428
 error growth in 25 passes at 0.9, 1.1 of it: 3.78e-03, 9.74e+01
 position multiplier m: formula -0.1450, measured -0.1450
 worst averaged error ratio per pass: 0.4962
 passes from h = 10 nm to 1e-6: plain 7, averaged 16
all assertions hold
```
